# The Closed-Shell Hartree-Fock Hessian in a Moving Basis, Applied to H2

## 1. What symmetry already fixes

The Hessian of a molecule is a matrix of energies divided by squared lengths, here in hartree/bohr². For H$_2$ the energy cannot depend on where the molecule sits or how it is turned, so it depends on $R=|\mathbf R_2-\mathbf R_1|$ alone. With $\mathbf n=(\mathbf R_2-\mathbf R_1)/R$, the gradient on atom 2 is $E'(R)\,\mathbf n$. Since $\partial n_\alpha/\partial R_{2\beta}=(\delta_{\alpha\beta}-n_\alpha n_\beta)/R$, a second differentiation gives

$$K_{\alpha\beta}=\frac{\partial^2E}{\partial R_{2\alpha}\partial R_{2\beta}}=E''\,n_\alpha n_\beta+\frac{E'}{R}(\delta_{\alpha\beta}-n_\alpha n_\beta).$$

Moving atom 1 changes $\mathbf R_2-\mathbf R_1$ with the opposite sign, so the full $6\times6$ matrix has blocks $K,-K,-K,K$. Two numbers determine it: the stretch element $E''$ and the transverse element $E'/R$, which vanishes at equilibrium. A Hartree-Fock formula in a basis whose functions move with the atoms and come in complete shells must reproduce this structure; a finite basis fixed in space would break it.

## 2. The simplest case: one orbital that cannot relax

Put one $s$ function on each atom. By symmetry the occupied orbital stays proportional to $\chi=N_0(\phi_1+\phi_2)$ at every $R$. Choose $N_0$ so that $\chi$ has unit norm at the reference distance, and then hold it fixed. As the atoms move, $s=\langle\chi|\chi\rangle$ departs from 1. Let $h$ be the one-electron integral over $\chi$, $g=(\chi\chi|\chi\chi)$ and $V$ the nuclear repulsion. The normalized orbital is $\chi/\sqrt s$, and two electrons in it have the energy

$$E=\frac{2h}{s}+\frac{g}{s^2}+V.$$

Differentiate twice with respect to $R$ and set $s=1$:

$$(2h/s)''=2h''-4h's'-2hs''+4hs'^2,$$
$$(g/s^2)''=g''-4g's'-2gs''+6gs'^2.$$

The orbital energy is $\varepsilon=h+g$. Then $4h+6g=4\varepsilon+2g$, and the sum is

$$E''=\underbrace{2h''+g''-2\varepsilon s''+V''}_{\text{second-derivative integrals}}\;\underbrace{-4s'(h'+g')+4\varepsilon s'^2+2gs'^2}_{\text{overlap-derivative products}}.$$

The second group comes from renormalizing an orbital whose basis functions move. No response appears, because there is no virtual orbital of the right symmetry.

## 3. Generalization: definitions

Take $N/2$ doubly occupied real orbitals in a basis of atom-centred functions. Indices $i,j,k,l$ are occupied, $a,b$ virtual, and Greek letters denote basis functions. Let $S$ be the overlap matrix, $h$ the one-electron matrix, $C_o$ and $C_v$ the occupied and virtual coefficients, and

$$D=2C_oC_o^T,\quad L_{\mu\nu\lambda\sigma}=(\mu\nu|\lambda\sigma)-\tfrac12(\mu\lambda|\nu\sigma),\quad G[X]_{\mu\nu}=\sum_{\lambda\sigma}L_{\mu\nu\lambda\sigma}X_{\lambda\sigma}.$$

The energy and Fock matrix are

$$E=\mathrm{tr}\,Dh+\tfrac12D\!\cdot\!L\!\cdot\!D+V,\qquad F=h+G[D],$$

with $FC_o=SC_o\varepsilon$ and $C^TSC=1$.

Let $x,y$ be any two nuclear displacements. The symbols $S^x,h^x,L^x$ mean derivatives of the integrals with coefficients held fixed. A function on atom $A$ depends on $\mathbf r-\mathbf R_A$, so its derivative with respect to a coordinate of $A$ is minus its derivative with respect to the same electron coordinate. Writing $\mu^x$ for the derivative of a function (zero if its atom does not move), the product rule gives

$$S^x_{\mu\nu}=\langle\mu^x|\nu\rangle+\langle\mu|\nu^x\rangle,$$
$$S^{xy}_{\mu\nu}=\langle\mu^{xy}|\nu\rangle+\langle\mu^x|\nu^y\rangle+\langle\mu^y|\nu^x\rangle+\langle\mu|\nu^{xy}\rangle.$$

The electron-repulsion operator does not depend on the nuclei, so $L^x$ and $L^{xy}$ follow from the same rule applied to four functions. In $h$ the attraction $v_A=-Z_A/|\mathbf r-\mathbf R_A|$ moves too, and $h^x$ contains $\langle\mu|v^x|\nu\rangle$. Since $v_A$ also depends on $\mathbf r-\mathbf R_A$, integration by parts shifts the derivative onto the functions. For coordinate $\alpha$ of $A$,

$$\langle\mu|\partial v_A/\partial R_{A\alpha}|\nu\rangle=-Z_A\int\frac{\partial_\alpha(\mu\nu)}{|\mathbf r-\mathbf R_A|}\,d\mathbf r.$$

A second differentiation of $h^x$ by the product rule gives $h^{xy}$.

## 4. The gradient

Differentiating $E$ gives the integral terms plus $\mathrm{tr}\,D^xF$. For the latter,

$$\mathrm{tr}\,D^xF=4\sum_i(C_i^x)^TFC_i=4\sum_i\varepsilon_i(C_i^x)^TSC_i=-2\sum_i\varepsilon_iS^x_{ii}.$$

The last step uses the derivative of $C_i^TSC_i=1$, namely $2(C_i^x)^TSC_i=-S^x_{ii}$, where orbital indices mean $S^x_{pq}=C_p^TS^xC_q$. With $W=2C_o\varepsilon C_o^T$,

$$E^x=\mathrm{tr}\,Dh^x+\tfrac12D\!\cdot\!L^x\!\cdot\!D-\mathrm{tr}\,WS^x+V^x.$$

No coefficient derivative survives.

## 5. The second derivative

Differentiate $E^x$ with respect to $y$. Define $F^{(x)}=h^x+L^x\!\cdot\!D$, the derivative of the Fock matrix at frozen density. Since $L^x$ is symmetric under exchange of its index pairs, the two density derivatives in the quadratic term are equal and cancel the factor ½:

$$E^{xy}=E_{\rm skel}+\mathrm{tr}\,D^yF^{(x)}-\mathrm{tr}\,W^yS^x,$$
$$E_{\rm skel}=\mathrm{tr}\,Dh^{xy}+\tfrac12D\!\cdot\!L^{xy}\!\cdot\!D-\mathrm{tr}\,WS^{xy}+V^{xy}.$$

**Density.** Write $C_o^y=C_oM+C_vU^y$. Orthonormality requires $M+M^T=-S^y_{oo}$. The antisymmetric part of $M$ mixes occupied orbitals among themselves and drops out of $D$, so I choose $M=-\tfrac12S^y_{oo}$. Then

$$D^y=-2C_oS^y_{oo}C_o^T+2\left(C_vU^yC_o^T+C_oU^{yT}C_v^T\right).$$

**Response equation.** Differentiate $FC_o=SC_o\varepsilon$ and project on $C_v^T$. The terms in which $M$ or the derivative of $\varepsilon$ appears explicitly vanish, because $C_v^TFC_o=C_v^TSC_o=0$; $M$ still acts through $D^y$ inside $F^y$. What remains is

$$F^y_{ai}+(\varepsilon_a-\varepsilon_i)U^y_{ai}-\varepsilon_iS^y_{ai}=0,\qquad F^y=F^{(y)}+G[D^y].$$

Here $F^y$ is the total derivative. Inserting $D^y$ gives

$$G[D^y]_{ai}=-2\sum_{kl}L_{aikl}S^y_{kl}+\sum_{bj}\left[4(ai|bj)-(ab|ij)-(aj|ib)\right]U^y_{bj}.$$

Thus $AU^y=-B^y$, with

$$A_{ai,bj}=\delta_{ab}\delta_{ij}(\varepsilon_a-\varepsilon_i)+4(ai|bj)-(ab|ij)-(aj|ib),$$
$$B^y_{ai}=F^{(y)}_{ai}-\varepsilon_iS^y_{ai}-2\sum_{kl}L_{aikl}S^y_{kl}.$$

**Energy-weighted density.** Because $W=\tfrac12DFD$, its derivative is $W^y=\tfrac12(D^yFD+DF^yD+DFD^y)$. In the orbital basis $D$ is 2 on the occupied diagonal and $F$ is diagonal, so

$$\mathrm{tr}\,W^yS^x=-2\sum_{ij}(\varepsilon_i+\varepsilon_j)S^x_{ij}S^y_{ij}+2\sum_{ij}S^x_{ij}F^y_{ij}+4\sum_{ai}\varepsilon_iS^x_{ai}U^y_{ai}.$$

Similarly,

$$\mathrm{tr}\,D^yF^{(x)}=-2\sum_{ij}S^y_{ij}F^{(x)}_{ij}+4\sum_{ai}F^{(x)}_{ai}U^y_{ai}.$$

**Collection.** The total $F^y_{ij}$ still contains $U^y$:

$$F^y_{ij}=F^{(y)}_{ij}-2\sum_{kl}L_{ijkl}S^y_{kl}+2\sum_{bk}(L_{ijbk}+L_{ijkb})U^y_{bk}.$$

It enters $E^{xy}$ multiplied by $-2S^x_{ij}$. Since $S^x_{ij}$ is symmetric and $L_{ijkb}=L_{jibk}$, the two $L$ terms contribute equally. With $L_{ijbk}=L_{bkij}$, the $U$ part becomes $-8\sum S^x_{ij}L_{bkij}U^y_{bk}$. This is the last term of $B^x$ multiplied by $4U^y$. Therefore

$$E^{xy}=E_{\rm skel}+E_{\rm ovl}+E_{\rm resp},$$
$$E_{\rm ovl}=-2\sum_{ij}\left(S^x_{ij}F^{(y)}_{ij}+S^y_{ij}F^{(x)}_{ij}\right)+2\sum_{ij}(\varepsilon_i+\varepsilon_j)S^x_{ij}S^y_{ij}+4\sum_{ijkl}S^x_{ij}L_{ijkl}S^y_{kl},$$
$$E_{\rm resp}=4\sum_{ai}B^x_{ai}U^y_{ai}=-4\,B^x\!\cdot\!A^{-1}\!\cdot\!B^y.$$

The matrix $A$ is symmetric, so the response is symmetric in $x$ and $y$. If $A$ is positive definite, relaxation cannot raise a diagonal element. If $A$ is singular, $A^{-1}$ does not exist and the orbitals have no unique linear response. The product $4B^x\!\cdot\!U^y$ still has a definite value if $B^x$ and $B^y$ are both orthogonal to the null vectors of $A$, as symmetry can ensure; any solution $U^y$ of the response equation then gives the same result.

The grouping is a convention. Writing $U^y_{ai}=-\tfrac12S^y_{ai}+\kappa^y_{ai}$ would allow $-2B^x\!\cdot\!S^y_{vo}$ to be counted with the overlap terms; the total would not change.

## 6. Limits of the general formula

*One orbital, no response.* Then $L_{1111}=g/2$ and $F^{(x)}_{11}=h'+g'$. The three terms of $E_{\rm ovl}$ become $-4s'(h'+g')$, $4\varepsilon s'^2$ and $2gs'^2$, as in section 2.

*Basis functions fixed in space.* All overlap derivatives and $L^x$ vanish. Then $E_{\rm ovl}=0$, $B^x_{ai}=h^x_{ai}$, and only the operator and nuclear-repulsion derivatives and the orbital response remain.

*Common translation.* If all atoms move together, every integral is unchanged. Summing over atoms therefore removes $S^x$, $F^{(x)}$, $B^x$ and the second-derivative integrals. Each of the three groups vanishes separately.

*Rotation.* For a straight-line displacement that starts a rigid rotation, the total vanishes at a stationary geometry. Elsewhere it generally does not: for H$_2$, section 1 gives $E'/R$ for the transverse element. Even at equilibrium the groups need not vanish separately, because $p$ functions travel with their atoms but keep their orientation in space. The H$_2$ numbers show this.

## 7. H$_2$ with relaxation

The model is Hartree-Fock in the 6-31G** basis: two $s$ functions and one set of $p$ functions per atom. Integral derivatives were taken by fourth-order central differences with a step of 0.01 bohr, at fixed $D$ and $W$ where these multiply the integrals. The zero of the gradient lies at $R=1.38436$ bohr (0.7326 Å).

Let atom 2 move along the bond ($Z_2$) or across it ($X_2$). The diagonal elements, in hartree/bohr², are:

| Contribution | $Z_2Z_2$ | $X_2X_2$ |
|---|---:|---:|
| $\mathrm{tr}\,Dh^{xy}$ | −0.460598 | 0.831020 |
| $\tfrac12D\cdot L^{xy}\cdot D$ | 0.104778 | −0.272232 |
| $-\mathrm{tr}\,WS^{xy}$ | −0.010372 | −0.179098 |
| $V^{xy}$ | 0.753846 | −0.376923 |
| Skeleton | 0.387653 | 0.002767 |
| Overlap products | 0.117035 | 0.000000 |
| Response | −0.094990 | −0.002767 |
| Total | 0.409699 | 0.000000 |

Sums of rounded entries may differ by one in the last digit. The nuclear entries are $2/R^3$ and $-1/R^3$.

**Overlap products in the stretch.** For the one occupied orbital, $S^x_{11}=-0.196655$, $F^{(x)}_{11}=0.201408$, $\varepsilon_1=-0.597223$ and $L_{1111}=0.329622$. The three products are

$$-4(-0.196655)(0.201408)=0.15843,$$
$$4(-0.597223)(0.196655)^2=-0.09239,$$
$$4(0.329622)(0.196655)^2=0.05099,$$

which add to 0.1170. The negative $S^x_{11}$ says that the unrenormalized orbital loses norm as the bond lengthens.

**Response in the stretch.** Inversion turns a displacement of atom 2 along $+Z$ into one of atom 1 along $-Z$. By translational invariance, these two displacements have the same $B$. Hence only virtual orbitals even under inversion contribute. The displacement also keeps the symmetry about the bond axis, which excludes the $\pi_g$ orbitals. The basis gives three $\sigma_g$ orbitals, one of them occupied, so two remain:

$$\begin{pmatrix}1.170934&-0.042318\\-0.042318&2.884365\end{pmatrix}\begin{pmatrix}U_1\\U_2\end{pmatrix}=\begin{pmatrix}0.166112\\0.016925\end{pmatrix}.$$

The determinant is 3.37561, and Cramer's rule gives $U_1=0.142150$ and $U_2=0.007953$. Then

$$4B\!\cdot\!U=4\left[(-0.166112)(0.142150)+(-0.016925)(0.007953)\right]=-0.09499.$$

The lower virtual orbital supplies $-0.0945$ of this.

**Transverse displacement.** Reflection $X\to-X$ reverses the displacement but leaves the occupied $\sigma$ orbital unchanged, so $S^x_{11}=0$ and the overlap products vanish. The inversion argument leaves a single $\pi_g$ orbital pointing along $X$. Its coupling has magnitude 0.046032 and its element of $A$ is 3.062719, so

$$E_{\rm resp}=-\frac{4(0.046032)^2}{3.062719}=-0.002767.$$

This cancels the skeleton term. To first order the displacement is a rotation by $\delta X_2/R$. The $s$ coefficients stay the same, but the $p_Z$ part of the orbital must turn towards $p_X$, and that turning is the response. With $s$ functions alone there would be nothing to turn, and the skeleton term would have to vanish by itself at equilibrium.

## 8. Comparison with the energy itself

Solving the Hartree-Fock equations afresh at displaced geometries and taking fourth-order second differences of the energies gives 0.409699 hartree/bohr² for the stretch, equal to the assembled value at this precision. The $Z_1Z_2$ element of the formula is $-0.409699$, as section 1 requires.

Away from equilibrium the transverse element should not vanish. At $R=1.8$ bohr, differences of reconverged energies give $E'=0.091192$ hartree/bohr. Then $E'/R=0.091192/1.8=0.050662$ hartree/bohr², and the Hessian formula gives the same value.

One occupied orbital cannot distinguish $(ij|kl)$ from $(ik|jl)$. A second case is therefore four hydrogen atoms at (0, 0, 0), (0.1, 0.2, 1.4), (2.6, 0.3, 0.2) and (2.9, 1.1, 1.5) bohr, with two occupied orbitals in the 6-31G basis. For one randomly drawn unit displacement of all twelve coordinates,

$$0.030426+0.002581-0.008630=0.024377\ \text{hartree/bohr}^2,$$

in the order skeleton, overlap products, response. Reconverged energies also give 0.024377.

## 9. From force constant to wavenumber

The stretch constant of H$_2$ is 0.4097 hartree/bohr², or 638 N/m. Two protons have the reduced mass $\mu=918.076$ electron masses, so

$$\omega=\sqrt{0.409699/918.076}=0.02112$$

in atomic units, which corresponds to 4636 cm$^{-1}$. Without the response term, in the grouping of section 5 (coefficients of the basis functions frozen and only renormalized; another grouping would give another number), the force constant would be $0.409699+0.094990=0.504689$ hartree/bohr² and the wavenumber 5146 cm$^{-1}$, 11% above the full result. Letting the orbitals relax softens the bond.

These are harmonic values for one mean-field model in one finite basis. The basis is not converged to the digits shown: in the larger cc-pVQZ basis the equilibrium distance rises by 0.002 bohr to 1.3866 bohr, the force constant falls to 0.4004 hartree/bohr², the wavenumber falls by about 50 cm$^{-1}$ to 4583 cm$^{-1}$, and the excess without response is 12% instead of 11%. The values also omit electron correlation and anharmonicity, so they are not predictions of the measured vibrational spacing.

Numbers in the example were calculated in double precision.
